# How a level's energy affects recombination at a silicon surface

## Problem

A p-type silicon surface under SiO2 is held at flat band at 300 K. The equilibrium hole density is $p_0=10^{16}\ \mathrm{cm^{-3}}$ and the intrinsic density is taken as $n_i=10^{10}\ \mathrm{cm^{-3}}$. The interface carries $N=10^{10}\ \mathrm{cm^{-2}}$ identical levels, each able to hold one electron. Light creates equal excess densities $\Delta$ of electrons and holes at the surface, with $\Delta\ll p_0$.

The level energy $E$ is measured from the intrinsic level $E_i$, and "midgap" means $E=0$. The electron and hole capture coefficients are equal, $c_n=c_p=c$, and keep their value when the level moves.

(a) Find the surface recombination velocity $S=U/\Delta$, where $U$ is the recombination rate per unit area.

(b) The level moves from midgap to $E=+0.3$ eV or $E=-0.3$ eV. The Boltzmann factor of this shift is about $10^5$. By what fraction does $S$ fall?

(c) What happens to the electrons that no longer recombine?

## Hints

1. Four processes change the occupancy of a level: capture and emission of an electron, and capture and emission of a hole. In the steady state, net electron capture equals net hole capture.
2. In equilibrium each capture process is balanced by its own emission process. This fixes the emission rates.
3. Before judging the Boltzmann factor, ask which density it multiplies and which density the product is compared with.

## Solution

### The emission rates

Let $f$ be the probability that a level holds an electron. Per level, electrons are captured at the rate $c_n n(1-f)$ and emitted at the rate $e_n f$. Holes are captured at the rate $c_p p f$ and emitted at the rate $e_p(1-f)$. Here $n$ and $p$ are the densities at the surface.

In equilibrium, with Fermi level $E_F$ also measured from $E_i$,

$$\frac{1-f_0}{f_0}=e^{(E-E_F)/kT},\qquad n_0=n_ie^{E_F/kT},\qquad p_0=n_ie^{-E_F/kT}.$$

Balancing electron capture against electron emission gives

$$e_n=c_nn_0\,\frac{1-f_0}{f_0}=c_nn_1,\qquad n_1=n_ie^{E/kT},$$

because $E_F$ cancels. For holes,

$$e_p=c_pp_0\,\frac{f_0}{1-f_0}=c_pp_1,\qquad p_1=n_ie^{-E/kT}.$$

Hence $n_1p_1=n_i^2$. We assume that these emission rates remain valid under illumination.

### The steady state

Equal net capture of electrons and holes requires

$$c_n n(1-f)-c_nn_1f=c_ppf-c_pp_1(1-f).$$

Collecting the terms in $f$ gives

$$f=\frac{c_nn+c_pp_1}{c_n(n+n_1)+c_p(p+p_1)},\qquad
1-f=\frac{c_nn_1+c_pp}{c_n(n+n_1)+c_p(p+p_1)}.$$

Insert both into $U=Nc_n[n(1-f)-n_1f]$. The numerator of the bracket is

$$n(c_nn_1+c_pp)-n_1(c_nn+c_pp_1)=c_p(np-n_1p_1)=c_p(np-n_i^2),$$

so that

$$U=\frac{Nc_nc_p\,(np-n_i^2)}{c_n(n+n_1)+c_p(p+p_1)}.$$

### (a) The recombination velocity

At flat band $n=n_0+\Delta$ and $p=p_0+\Delta$. Since $n_0p_0=n_i^2$,

$$np-n_i^2=\Delta\,(p_0+n_0+\Delta).$$

With equal capture coefficients one factor $c$ cancels, and

$$S=cN\,\frac{p_0+n_0+\Delta}{p_0+n_0+2\Delta+n_1+p_1}.$$

For $\Delta\ll p_0$ the terms in $\Delta$ drop out. Using $n_1+p_1=2n_i\cosh(E/kT)$,

$$S(E)=cN\,\frac{p_0+n_0}{p_0+n_0+2n_i\cosh(E/kT)}.$$

At midgap the last term is $2n_i$, which is $2\times10^{-6}$ of $p_0$, and $n_0=10^4\ \mathrm{cm^{-3}}$ is smaller still. Thus $S(0)\simeq cN$: nearly every electron captured by a level meets a hole there.

### (b) The effect of the shift

For $|E|\gg kT$ the hyperbolic cosine is half of the larger exponential. The fractional cut is then

$$1-\frac{S(E)}{S(0)}\simeq\frac{x}{1+x},\qquad x=\frac{n_i}{p_0}\,e^{|E|/kT}.$$

With $kT=0.02585$ eV, the shift is $11.605\,kT$ and the exponential is $1.096\times10^5$. It multiplies $n_i$, which is a million times smaller than $p_0$:

$$x=\frac{10^{10}\times1.096\times10^5}{10^{16}}=0.1096,\qquad
\frac{x}{1+x}=\frac{0.1096}{1.1096}=0.0988.$$

The cut is 9.9 percent, and it is the same for both directions because the cosine is even.

For values in engineering units, take a capture cross-section of $10^{-15}\ \mathrm{cm^2}$ and a thermal velocity of $10^7$ cm/s. Their product is $c=10^{-8}\ \mathrm{cm^3/s}$, so $cN=100$ cm/s. At $\Delta=10^{13}\ \mathrm{cm^{-3}}$ the expression that retains $\Delta$ gives

$$S(0)=100\times\frac{1.001}{1.002}=99.9\ \mathrm{cm/s},\qquad
S(0.3\ \mathrm{eV})=100\times\frac{1.001}{1.002+0.1096}=90.1\ \mathrm{cm/s}.$$

The densities in the fractions are in units of $10^{16}\ \mathrm{cm^{-3}}$. The recombination rate falls from $9.99\times10^{14}$ to $9.01\times10^{14}\ \mathrm{cm^{-2}\,s^{-1}}$.

### (c) Where the electrons go

Compare $U$ with $Ncn$, the capture rate if all levels were empty:

$$\frac{U}{Ncn}=1-f-\frac{n_1f}{n}.$$

The term $f$ is capture blocked by filled levels. The last term is the emission of electrons back into the conduction band, measured against the same rate $Ncn$.

After the upward shift the levels are almost empty, and blocking costs only about $\Delta/(p_0+n_1)$, which is 0.09 percent at $\Delta=10^{13}\ \mathrm{cm^{-3}}$. A captured electron, however, can return to the conduction band at the rate $cn_1$ before a hole arrives at the rate $cp_0$. The probability of return is $n_1/(n_1+p_0)$, or 9.9 percent.

After the downward shift re-emission to the conduction band is negligible. The level now lies only 0.057 eV above the Fermi level, so it is already filled with probability $p_1/(p_1+p_0)$, again 9.9 percent. A filled level cannot capture another electron. The two losses have different causes but equal size, because the capture coefficients are equal.

### How far the plateau extends

The cut reaches one half when $x=1$, that is, at

$$|E|=kT\ln\frac{p_0}{n_i}=0.357\ \mathrm{eV},$$

which is also the distance between $E_F$ and $E_i$. Within this distance, less a few $kT$, the level energy hardly matters. From a few $kT$ beyond it, $S$ falls exponentially. The weak effect of a 0.3 eV shift therefore belongs to this doping and temperature.

Higher injection weakens it further. Keeping $\Delta$ in both velocities, and neglecting $n_0$ and $n_i$, the cut is $n_1/(p_0+2\Delta+n_1)$. At $\Delta=10^{17}\ \mathrm{cm^{-3}}$ this is 0.52 percent.

## Variation 1: unequal capture coefficients

Hold $c_n$ fixed and reduce $c_p$ so that $k=c_n/c_p=100$. Dividing the numerator and denominator of $U$ by $c_p$ gives, in low injection,

$$S\simeq c_nN\,\frac{p_0}{p_0+kn_1+p_1}.$$

This requires $k\Delta\ll p_0$, a stricter condition than before. At $\Delta=10^{13}\ \mathrm{cm^{-3}}$, $k\Delta$ is already a tenth of $p_0$, so a smaller injection is needed here.

For the upward shift $p_1$ is negligible, and the cut is

$$\frac{kn_1}{p_0+kn_1}=\frac{10.96}{11.96}=0.916.$$

Holes now arrive so slowly that most captured electrons escape first. For the downward shift $kn_1$ is negligible and the cut remains $p_1/(p_0+p_1)$, about 9.9 percent: the filling of the level in equilibrium does not depend on capture coefficients. The 10 percent result thus survives in one direction and fails in the other.

## Variation 2: a hot device

Keep $p_0$, the level energy relative to $E_i$ and equal capture coefficients, but raise the temperature to 400 K. Let $n_i$ vary as $T^{3/2}e^{-E_g/2kT}$, with a gap $E_g$ of 1.12 eV at 300 K that narrows by 0.27 meV per kelvin. Then $n_i=5.12\times10^{12}\ \mathrm{cm^{-3}}$.

The shift is now $11.605\times300/400=8.70$ in units of $kT$, and its exponential is about $6.02\times10^3$. Therefore

$$x=\frac{5.12\times10^{12}\times6.02\times10^3}{10^{16}}=3.08,\qquad
\frac{x}{1+x}=0.755.$$

The exponential has become smaller, but $n_i$ has grown by a factor of about 500. At 350 K the same calculation gives a cut of 42 percent. At this doping, a level that is nearly as effective as a midgap one at room temperature is much less so in a hot device. Heavier doping lowers $x$ and weakens the effect.

## Comparison with a real Si/SiO2 surface

The chosen $N$ and cross-section are round values for illustration, not measured ones. A real interface has levels spread over the gap. If their density per unit energy $D_{it}$ and their equal capture coefficients were uniform, each side of midgap would contribute

$$\int_0^\infty\frac{p_0\,dE}{p_0+n_ie^{E/kT}}=kT\ln\!\left(1+\frac{p_0}{n_i}\right),$$

so that $S\simeq cD_{it}\times0.714$ eV. Extending the integral beyond the band edges adds little, since the integrand is already very small there.

The flat-band assumption is easily broken, since oxide and interface charge bend the bands unless a gate voltage or other charge compensates them. If all $10^{10}\ \mathrm{cm^{-2}}$ levels carried one uncompensated positive charge, the bands would bend by 6.6 meV and the surface hole density $p_s$ would drop to $7.75\times10^{15}\ \mathrm{cm^{-3}}$. With flat quasi-Fermi levels the product $np$ is unchanged, but the denominator of $U$ shrinks. Referred to the excess density just below the bent region, $S$ at midgap rises to 129 cm/s, a larger change than the one caused by moving the level. The cut becomes $n_1/(p_s+n_1)=12.4$ percent. This form neglects the surface electron density $n_s$, which adds to $p_s$ in the denominator. While $n_s$ stays small, the cut reaches one half at a bending of $kT\ln(p_0/n_1)$, about 57 meV. Since $n_sp_s\simeq p_0\Delta$, the sum $n_s+p_s$ cannot fall below $2\sqrt{p_0\Delta}$, so one half is reached only if $\Delta<n_1^2/4p_0\approx3\times10^{13}\ \mathrm{cm^{-3}}$; at $\Delta=10^{14}\ \mathrm{cm^{-3}}$ the cut never exceeds about 35 percent. Larger charges leave the flat-band picture altogether: an uncompensated positive charge of $10^{11}\ \mathrm{cm^{-2}}$ bends the bands by about 0.10 eV, and at $\Delta=10^{13}\ \mathrm{cm^{-3}}$ it raises $S$ at midgap to about 1400 cm/s and the cut to about 61 percent.

Two finer points also move the number, each taken alone:

- With rough density-of-states masses of 1.08 and 0.81 electron masses for electrons and holes, $E_i$ lies 5.6 meV below the true gap centre. Shifts of 0.3 eV from that centre give cuts of 12.0 percent upward and 8.1 percent downward. The offset is sensitive to the hole mass chosen: band-edge densities of states of $2.86\times10^{19}$ and $3.10\times10^{19}\ \mathrm{cm^{-3}}$ for electrons and holes put $E_i$ about 1 meV above the centre and give 9.5 and 10.2 percent.
- If the filled level has two spin states and the empty level has one, $n_1$ is halved and $p_1$ doubled. The cuts become 5.2 percent upward and 18.0 percent downward.

"About 10 percent" is therefore a statement about the defined model. For levels 0.3 eV above midgap at a real surface with this doping, near flat band, at room temperature and in low injection, it gives the order of magnitude only if the two capture coefficients agree within a factor of a few. With $c_n=10\,c_p$ the cut is already 52 percent, so the ratio must be known before the number is used. For levels equally far below midgap the ratio does not matter as long as $k\Delta$ and $kn_i$, as well as $\Delta$, stay far below $p_0$ and $c_n$ keeps its value when the level moves. The condition $\Delta\ll p_0$ alone is not enough: with $k=100$ and $\Delta=10^{14}\ \mathrm{cm^{-3}}$ the downward cut is only 5.2 percent. The main values are collected in the numerical output below.

## Computed results

```
temperature: 300 K; kT: 0.02585 eV
intrinsic density: 1.00e+10 cm^-3; holes p0: 1.00e+16 cm^-3
equilibrium electrons n0: 1.00e+04 cm^-3
level shift: 0.30 eV; shift/kT: 11.605
Boltzmann factor of shift: 1.0959e+05
n1 after upward shift: 1.0959e+15 cm^-3; x = n1/p0: 0.1096
cut from formula: 9.88 percent
cut from rates, up: 9.88 percent
cut from rates, down: 9.88 percent
interface levels: 1.0e+10 cm^-2; cross-section: 1.0e-15 cm^2
thermal velocity: 1.0e+07 cm/s; capture c: 1.0e-08 cm^3/s
example injection: 1.0e+13 cm^-3
S midgap: 99.90 cm/s; S shifted up: 90.05 cm/s
U midgap: 9.990e+14 cm^-2 s^-1
U shifted up: 9.005e+14 cm^-2 s^-1
shift up: blocked 0.090 percent, re-emitted 9.86 percent
shift down: blocked 9.949 percent, re-emitted 9.08e-08 percent
level distance that halves S: 0.3572 eV
effective width of uniform continuum: 0.7143 eV
coefficient ratio c_n/c_p = 100: cut up 91.6 percent, down 9.86 percent
injection 1e+17 cm^-3: cut up 0.52 percent
at 350 K: ni 3.48e+11 cm^-3, cut up 42.1 percent
at 400 K: ni 5.12e+12 cm^-3, cut up 75.5 percent
intrinsic level minus gap centre: -5.58 meV
shift from gap centre: cut up 12.0 percent, down 8.1 percent
spin shift kT ln 2: 17.9 meV; cut up 5.2 percent, down 18.0 percent
uncompensated charge: surface field 1547 V/cm, bending 6.59 meV
surface holes with bending: 7.749e+15 cm^-3
S with bending: midgap 129.0 cm/s, up 113.1 cm/s
cut up with bending: 12.4 percent
valence-band density of states: 1.83e+19 cm^-3
neutral boron share (45 meV level): 1.25 percent
Fermi-statistics correction: 0.019 percent
```
